\section*{Gibbs--Duhem consistency of interaction-parameter series: a three-component model}

\subsection*{1. Conventions}

Take a single liquid phase at constant $T$ and $p$. Component 1 is the solvent and components $2,\dots,N$ are the solutes. In the model below, 1 = Si, 2 = Al and 3 = Fe.

\begin{itemize}
\item Sums over $i,j,k$ run over the solutes, unless a lower limit is written.
\item The solute mole fractions are the independent variables, and $x_1=1-\sum_i x_i$.
\item Activity coefficients are defined by $\mu_i=\mu_i^\circ+RT\ln(x_i\gamma_i)$.
\item The solvent is referred to the pure liquid, so $\ln\gamma_1=0$ at $x_1=1$.
\item $\gamma_i^0$ is the limit of $\gamma_i$ at infinite dilution of all solutes.
\item The interaction parameters are the constants
\begin{equation}
\varepsilon_{ij}=\left.\frac{\partial\ln\gamma_i}{\partial x_j}\right|_{x_1\to1}.
\label{eq:def}
\end{equation}
\end{itemize}

The Gibbs--Duhem equation is $\sum_{i\ge1}x_i\,d\mu_i=0$. Since $\sum_{i\ge1}x_i\,d\ln x_i=\sum_{i\ge1}dx_i=0$, it becomes
\begin{equation}
x_1\,d\ln\gamma_1+\sum_i x_i\,d\ln\gamma_i=0 .
\label{eq:gd}
\end{equation}

Two forms are compared. The first-order Wagner series is
\begin{equation}
\ln\frac{\gamma_i}{\gamma_i^0}=\sum_j\varepsilon_{ij}x_j .
\label{eq:wagner}
\end{equation}
The unified interaction parameter formalism, with $\varepsilon_{ij}=\varepsilon_{ji}$, is
\begin{equation}
\ln\frac{\gamma_i}{\gamma_i^0}=\ln\gamma_1+\sum_j\varepsilon_{ij}x_j,
\qquad
\ln\gamma_1=-\frac12\sum_{j,k}\varepsilon_{jk}x_jx_k .
\label{eq:unified}
\end{equation}
The added term $\ln\gamma_1$ is of second order in the solute fractions. Both forms therefore reproduce \eqref{eq:def} with the same $\varepsilon_{ij}$.

\subsection*{2. Why two solutes are needed}

With one solute and $\varepsilon_{22}=e$, the Wagner series and \eqref{eq:gd} give
\begin{equation}
\frac{d\ln\gamma_1}{dx_2}=-\frac{e\,x_2}{1-x_2}
\quad\Rightarrow\quad
\ln\gamma_1=e\,[x_2+\ln(1-x_2)] .
\label{eq:binary}
\end{equation}
A solvent activity coefficient exists for every $e$. There is one independent variable, hence no integrability condition. The smallest system that can show a conflict has two solutes.

\subsection*{3. The model: one nonzero parameter}

Let $\varepsilon_{22}=e$ and $\varepsilon_{23}=\varepsilon_{32}=\varepsilon_{33}=0$. This is an assumed model of a Si--Al--Fe melt. The Wagner series reads
\begin{equation}
\ln\frac{\gamma_2}{\gamma_2^0}=e\,x_2,\qquad
\ln\frac{\gamma_3}{\gamma_3^0}=0 .
\label{eq:modelwagner}
\end{equation}
Inserted in \eqref{eq:gd}, it demands
\begin{equation}
\frac{\partial\ln\gamma_1}{\partial x_2}=-\frac{e\,x_2}{1-x_2-x_3},
\qquad
\frac{\partial\ln\gamma_1}{\partial x_3}=0 .
\label{eq:conflict}
\end{equation}
The second equation says that $\ln\gamma_1$ does not depend on $x_3$. The first gives it a slope that does depend on $x_3$. Both hold in a region of compositions only if $e=0$.

\paragraph{Size of the conflict.} Integrate \eqref{eq:conflict} from pure Si to $(x_2,x_3)=(a,b)$, with $a,b>0$ and $a+b<1$, along two paths.

Path A raises $x_2$ to $a$ at $x_3=0$, then $x_3$ to $b$ at $x_2=a$. The second leg contributes nothing:
\begin{equation}
(\ln\gamma_1)_A=e\,[a+\ln(1-a)] .
\label{eq:pathA}
\end{equation}
Path B raises $x_3$ to $b$ at $x_2=0$, then $x_2$ to $a$ at $x_3=b$. The first leg contributes nothing:
\begin{equation}
(\ln\gamma_1)_B=e\left[a-(1-b)\ln\frac{1-b}{1-a-b}\right] .
\label{eq:pathB}
\end{equation}
The mismatch is
\begin{equation}
D=(\ln\gamma_1)_A-(\ln\gamma_1)_B=e\,J(a,b),
\qquad
J(a,b)=\ln(1-a)+(1-b)\ln\frac{1-b}{1-a-b} .
\label{eq:D}
\end{equation}
By Green's theorem the same quantity is an area integral:
\begin{equation}
J(a,b)=\int_0^a\!\!\int_0^b\frac{x_2}{(1-x_2-x_3)^2}\,dx_3\,dx_2>0 .
\label{eq:J}
\end{equation}
Hence $D\neq0$ for every such endpoint when $e\neq0$. If all solute fractions are scaled by $t$, then
\begin{equation}
J(ta,tb)=\tfrac12a^2b\,t^3+O(t^4),
\label{eq:third}
\end{equation}
so the conflict begins at third order.

\paragraph{The unified form in the same model.} Equation \eqref{eq:unified} gives
\begin{equation}
\ln\gamma_1=-\frac{e\,x_2^2}{2},\qquad
\ln\frac{\gamma_2}{\gamma_2^0}=e\,x_2-\frac{e\,x_2^2}{2},\qquad
\ln\frac{\gamma_3}{\gamma_3^0}=-\frac{e\,x_2^2}{2} .
\label{eq:modelunified}
\end{equation}
None of these depends on $x_3$, so \eqref{eq:gd} holds for changes of $x_3$. For changes of $x_2$,
\begin{equation}
x_1(-e\,x_2)+x_2(e-e\,x_2)+x_3(-e\,x_2)
=e\,x_2(1-x_1-x_2-x_3)=0 .
\label{eq:modelcheck}
\end{equation}
Although $\varepsilon_{32}=0$, the coefficient $\gamma_3$ now varies with $x_2$. The second-order term $-e\,x_2^2/2$, added to both solute coefficients of \eqref{eq:modelwagner}, restores consistency.

\subsection*{4. Numbers}

Choose $x_2=a=0.2$ and $x_3=b=0.1$ at $T=1750$ K, with the assumed parameter $e=4$.

\begin{center}
\begin{tabular}{lc}
\hline
Solvent coefficient & $\ln\gamma_1$ \\
\hline
Wagner series, path A (Al first) & $-0.0926$ \\
Wagner series, path B (Fe first) & $-0.1047$ \\
Unified form, any path & $-0.0800$ \\
\hline
\end{tabular}
\end{center}

The mismatch is $D=0.0122$. In the chemical potential of the solvent it amounts to $RT\,D=177$ J/mol: one composition is assigned two values of $\mu_1$.

The solute coefficients at this composition are:

\begin{center}
\begin{tabular}{lcc}
\hline
 & Wagner series & Unified form \\
\hline
$\ln(\gamma_2/\gamma_2^0)$ & $0.8000$ & $0.7200$ \\
$\ln(\gamma_3/\gamma_3^0)$ & $0$ & $-0.0800$ \\
\hline
\end{tabular}
\end{center}

Both entries in the last column are shifted by the same amount, $\ln\gamma_1$ of the unified form.

\subsection*{5. General statement for the Wagner series}

\textbf{Claim.} Let there be at least two solutes. A function $\ln\gamma_1$ that satisfies \eqref{eq:gd} together with \eqref{eq:wagner} throughout a neighbourhood of pure solvent, within the range of physical compositions, exists if and only if all $\varepsilon_{jk}$ are equal.

\textbf{Necessity.} Start with an arbitrary constant matrix. Equation \eqref{eq:gd} requires
\begin{equation}
\frac{\partial\ln\gamma_1}{\partial x_j}=\omega_j,
\qquad
\omega_j=-\frac1{x_1}\sum_i x_i\varepsilon_{ij} .
\label{eq:omega}
\end{equation}
The mixed second derivatives of $\ln\gamma_1$ must agree. With $\partial x_1/\partial x_k=-1$,
\begin{equation}
x_1^2\left(\frac{\partial\omega_j}{\partial x_k}-\frac{\partial\omega_k}{\partial x_j}\right)
=x_1(\varepsilon_{jk}-\varepsilon_{kj})+\sum_i x_i(\varepsilon_{ik}-\varepsilon_{ij})=0 .
\label{eq:curl}
\end{equation}
\begin{enumerate}
\item In the limit $x_1\to1$ this gives $\varepsilon_{jk}=\varepsilon_{kj}$.
\item The remaining sum is linear in the independent $x_i$ and vanishes throughout a region, so $\varepsilon_{ik}=\varepsilon_{ij}$ for all $i,j,k$. Each row is constant.
\item A symmetric matrix with constant rows has all its elements equal.
\end{enumerate}

\textbf{Sufficiency.} Let every $\varepsilon_{jk}=\varepsilon$ and $s=\sum_i x_i$. Then
\begin{equation}
\ln\gamma_1=\varepsilon\,[s+\ln(1-s)]
\label{eq:uniform}
\end{equation}
has the derivatives $-\varepsilon s/(1-s)$ required by \eqref{eq:omega}.

\textbf{Comparison with the model.} For two solutes and a symmetric matrix, integration along paths A and B gives
\begin{equation}
D=(\varepsilon_{22}-\varepsilon_{23})\,J(a,b)-(\varepsilon_{33}-\varepsilon_{23})\,J(b,a) .
\label{eq:Dgen}
\end{equation}
Only differences of parameters enter. Setting $\varepsilon_{23}=\varepsilon_{33}=0$ returns \eqref{eq:D}. The model matrix has equal elements only for $e=0$, in agreement with Section 3.

One closed loop does not prove consistency. If $\varepsilon_{22}=\varepsilon_{33}\neq\varepsilon_{23}$, then $D=0$ at $a=b$, yet \eqref{eq:curl} fails wherever $x_2\neq x_3$.

\subsection*{6. General statement for the unified form}

\textbf{Claim.} For any symmetric constant matrix, \eqref{eq:unified} satisfies \eqref{eq:gd} at all compositions.

\textbf{Proof.} Symmetry gives $d\ln\gamma_1=-\sum_{j,k}\varepsilon_{jk}x_j\,dx_k$. The term $\ln\gamma_1$ occurs in every component, solvent included, and is weighted by $\sum_{i\ge1}x_i=1$:
\begin{equation}
\sum_{i\ge1}x_i\,d\ln\gamma_i
=d\ln\gamma_1+\sum_{j,k}\varepsilon_{jk}x_j\,dx_k=0 .
\label{eq:proof}
\end{equation}
No expansion in small $x_i$ was used.

\textbf{What the extra term repairs.} Keep $\ln\gamma_1$ from \eqref{eq:unified}, but take the solutes from \eqref{eq:wagner}. The left side of \eqref{eq:gd} is then
\begin{equation}
(1-x_1)\sum_{j,k}\varepsilon_{jk}x_j\,dx_k .
\label{eq:residual}
\end{equation}
Adding $\ln\gamma_1$ to each solute contributes $(1-x_1)\,d\ln\gamma_1$, which cancels this residual.

\textbf{Generating function.} Let $n=\sum_{i\ge1}n_i$ be the total amount. The excess Gibbs energy
\begin{equation}
\frac{G^{\mathrm{ex}}}{RT}=\sum_i n_i\ln\gamma_i^0+\frac1{2n}\sum_{j,k}\varepsilon_{jk}n_jn_k
\label{eq:G}
\end{equation}
yields \eqref{eq:unified} through $\ln\gamma_i=\partial(G^{\mathrm{ex}}/RT)/\partial n_i$. It is homogeneous of degree one in the amounts, so Euler's theorem gives \eqref{eq:gd} again.

\textbf{A separate condition at the pure solutes.} At $x_i=1$, \eqref{eq:unified} gives $\ln\gamma_i=\ln\gamma_i^0+\varepsilon_{ii}/2$. If solute $i$ is referred to its pure liquid and the formula is carried to that limit, then $\ln\gamma_i^0=-\varepsilon_{ii}/2$ is required. Gibbs--Duhem consistency does not impose this relation, because adding a constant to $\ln\gamma_i$ leaves \eqref{eq:gd} unchanged.

\subsection*{7. Exercise with a full matrix}

\textbf{Problem.} Keep $a$, $b$ and $\varepsilon_{22}=e$ from Section 4, and assume $\varepsilon_{23}=-2$ and $\varepsilon_{33}=6$. Find the Wagner mismatch and the three unified coefficients.

\textbf{Solution.} The two loop functions are $J(a,b)=0.00304$ and $J(b,a)=0.00146$. Equation \eqref{eq:Dgen} gives $D=0.00652$. The unified form gives
\begin{equation}
\ln\gamma_1=-\tfrac12\left(\varepsilon_{22}a^2+2\varepsilon_{23}ab+\varepsilon_{33}b^2\right)=-0.0700,
\label{eq:ex1}
\end{equation}
\begin{equation}
\ln\frac{\gamma_2}{\gamma_2^0}=\ln\gamma_1+\varepsilon_{22}a+\varepsilon_{23}b=0.5300,
\qquad
\ln\frac{\gamma_3}{\gamma_3^0}=\ln\gamma_1+\varepsilon_{23}a+\varepsilon_{33}b=0.1300 .
\label{eq:ex2}
\end{equation}
These three values belong to one Gibbs energy, \eqref{eq:G}. The Wagner solute coefficients with the same matrix belong to none, since its elements are unequal.